# A nitrogen-calibrated ionization gauge under-reads hydrogen pressure: verification in Python

```python
"""
Result under test: a nitrogen-calibrated ionization gauge in hydrogen reads
P_read = r * P_true, r = integral(sigma_H2 ds) / integral(sigma_N2 ds) < 1,
if every ion is collected and each ionization gives a single charge.
sigma: electron-impact ionization cross section (binary-encounter-Bethe model)
T: electron energy; B, U, N: orbital binding energy, kinetic energy, occupancy
s: electron path inside the grid; P: pressure; S: gauge sensitivity per Torr.
Molecular energies are in Hartree; gauge energies in eV and lengths in mm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, cc

EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
AREA = BOHR**2 / 1e-20          # square bohr to 1e-16 cm2
KB = const.k
TORR = const.torr


def shell_sigma(T, B, U, N):
    """Ionization cross section of one orbital, in square bohr."""
    t = np.maximum(np.asarray(T, dtype=float) / B, 1.0)
    bracket = (0.5*np.log(t)*(1 - 1/t**2) + 1 - 1/t
               - np.log(t)/(t + 1))
    return np.pi*N/B**2 * bracket/(t + U/B + 1)


def sigma(T_ev, shells):
    """Total cross section in 1e-16 cm2 for an energy in eV."""
    return AREA*sum(shell_sigma(np.asarray(T_ev)/EV, *s) for s in shells)


def molecule(atom, distance, charge=0, spin=0):
    return gto.M(atom=f"{atom} 0 0 0; {atom} 0 0 {distance}",
                 basis="cc-pvtz", charge=charge, spin=spin, verbose=0)


def orbital_data(mol):
    mf = scf.RHF(mol).run()
    assert mf.converged
    nocc = mol.nelectron//2
    C = mf.mo_coeff[:, :nocc]
    U = np.einsum("pi,pq,qi->i", C, mol.intor("int1e_kin"), C)
    # Near equilibrium the virial theorem links kinetic and total energy.
    assert abs(2*U.sum()/(-mf.e_tot) - 1) < 0.02
    return mf, -mf.mo_energy[:nocc], U


# Molecular orbitals and ionization energies
R_H2, R_N2 = 0.74, 1.10
mf_h, B_h_koop, U_h = orbital_data(molecule("H", R_H2))
cc_h = cc.RCCSD(mf_h)
cc_h.kernel()
assert cc_h.converged


def ion_energy(distance):
    return scf.UHF(molecule("H", distance, 1, 1)).kernel()


relaxed = minimize_scalar(ion_energy, bounds=(0.85, 1.35),
                          method="bounded", options={"xatol": 1e-3})
B_h = relaxed.fun - cc_h.e_tot
B_h_vertical = ion_energy(R_H2) - cc_h.e_tot
assert B_h < B_h_vertical
H2 = [(B_h, U_h[0], 2)]
H2_vertical = [(B_h_vertical, U_h[0], 2)]

mf_n, B_n_koop, U_n = orbital_data(molecule("N", R_N2))
cc_n = cc.RCCSD(mf_n, frozen=2)
cc_n.kernel()
assert cc_n.converged
roots, vectors = cc_n.ipccsd(nroots=4, koopmans=True)
weights = np.array([np.abs(np.asarray(v)[:5])**2 for v in vectors])
assert np.all(weights[:, 1:].sum(axis=0) > 0.5)
B_n = B_n_koop.copy()
for k in range(1, 5):
    B_n[k + 2] = np.dot(weights[:, k], roots)/weights[:, k].sum()
N2 = [(B_n[k], U_n[k], 2) for k in range(len(B_n))]
valence = sorted(N2[2:], key=lambda s: s[0])
outer = valence[0]

# Two-electron collision: compare actual motion with the transfer formula
T0, impact, start = 3.0, 0.3, 2000.0
speed = np.sqrt(2*T0)


def coulomb_motion(time, y):
    d = y[:2] - y[2:4]
    force = d/np.dot(d, d)**1.5
    return np.concatenate((y[4:], force, -force))


collision = solve_ivp(coulomb_motion, (0, 2*start/speed),
                      [-start, impact, 0, 0, speed, 0, 0, 0],
                      method="DOP853", rtol=1e-10, atol=1e-10)
transfer = 0.5*np.sum(collision.y[6:8, -1]**2)
transfer_formula = T0/(1 + (impact*T0)**2)
assert abs(transfer/transfer_formula - 1) < 5e-3

# Distant impulse: integrate the transverse Coulomb force over time
impulse = quad(lambda x: 5.0/(25 + (speed*x)**2)**1.5,
               -np.inf, np.inf)[0]
assert abs(impulse/(2/(5*speed)) - 1) < 1e-6

# Integrate the ejected-electron spectrum and compare with total sigma
for B, U, N in (H2[0], outer, valence[-1]):
    T = 100/EV

    def spectrum(W):
        E, F = W + B, T - W
        close = 1/E**2 + 1/F**2 - 1/(E*F)
        distant = B*np.log(T/B)*(1/E**3 + 1/F**3)
        return np.pi*N*(close + distant)/(T + U + B)

    integrated = quad(spectrum, 0, (T - B)/2)[0]
    assert abs(integrated/shell_sigma(T, B, U, N) - 1) < 1e-7

# Cause of the ratio: compare one electron pair in each gas
pair_h = float(sigma(100, H2))
pair_n = float(sigma(100, [outer]))
pair_swap = float(sigma(100, [(outer[0], H2[0][1], 2)]))
assert 1.0 < pair_h/pair_n < 1.7
assert abs(pair_h/pair_swap - 1) < 0.08

# Gauge geometry and potentials
RG, RC, VG, VF = 10.0, 0.1, 180.0, 30.0
LOG = np.log(RG/RC)
GAS_T = 300.0


def path_data(grid_voltage=VG):
    entry = grid_voltage - VF
    turn = RG*np.exp(-entry*LOG/grid_voltage)
    r = np.linspace(turn, RG, 40001)
    energy = entry - grid_voltage*np.log(RG/r)/LOG
    h = 2*np.trapezoid(sigma(energy, H2), r) if hasattr(np, "trapezoid") \
        else 2*np.trapz(sigma(energy, H2), r)
    n = 2*np.trapezoid(sigma(energy, N2), r) if hasattr(np, "trapezoid") \
        else 2*np.trapz(sigma(energy, N2), r)
    return h, n, turn, energy.mean(), r, energy


path_h, path_n, turn, mean_T, radii, energies = path_data()
ratio = path_h/path_n

# Finite-difference cylindrical field against the logarithmic potential
grid = np.linspace(RC, RG, 8001)
step = grid[1] - grid[0]
inner = grid[1:-1]
left, right = inner - step/2, inner + step/2
bands = np.zeros((3, len(inner)))
bands[0, 1:] = right[:-1]
bands[1] = -(left + right)
bands[2, :-1] = left[1:]
source = np.zeros(len(inner))
source[-1] = -right[-1]*VG
potential = solve_banded((1, 1), bands, source)
assert np.max(np.abs(potential - VG*np.log(inner/RC)/LOG)) < 0.02


def trajectory(angle_degrees):
    """Follow an electron; speed squared over two is its energy in eV."""
    a = np.radians(angle_degrees)
    v = np.sqrt(2*(VG - VF))

    def motion(time, y):
        r2 = y[0]**2 + y[1]**2
        acceleration = VG/LOG*y[:2]/r2
        v2 = y[2]**2 + y[3]**2
        rate = np.sqrt(v2)
        return [y[2], y[3], *acceleration,
                rate*float(sigma(v2/2, H2)),
                rate*float(sigma(v2/2, N2))]

    def leaves(time, y):
        return np.hypot(y[0], y[1]) - RG
    leaves.terminal = True
    leaves.direction = 1
    run = solve_ivp(motion, (0, 10),
                    [RG, 0, -v*np.cos(a), v*np.sin(a), 0, 0],
                    method="DOP853", events=leaves, max_step=0.005,
                    rtol=1e-8, atol=1e-10)
    assert run.status == 1
    return run.y[4, -1], run.y[5, -1], run.t[-1]


track_h, track_n, transit = trajectory(0)
assert abs(track_h/path_h - 1) < 1e-3
assert abs(track_n/path_n - 1) < 1e-3
oblique_h, oblique_n, _ = trajectory(30)
ratio_oblique = oblique_h/oblique_n

# Sensitivities per Torr; path integrals are in 1e-16 cm2 mm
density_per_torr = TORR/(KB*GAS_T)
S_h = density_per_torr*path_h*1e-23
S_n = density_per_torr*path_n*1e-23
assert 0.3 < ratio < 0.5

# Simulated gas mixture tests background subtraction and correction
true_h, true_n = 3e-5, 4e-7
yield_mix = -np.expm1(-density_per_torr*1e-23
                      * (true_h*track_h + true_n*track_n))
yield_base = -np.expm1(-density_per_torr*1e-23*true_n*track_n)
inferred = (yield_mix - yield_base)/S_n/ratio
assert abs(inferred/true_h - 1) < 2e-3

# Worked chamber readings
reading, background, emission = 1e-5, 2e-7, 1e-3
P_h = (reading - background)/ratio
P_total = P_h + background
P_wrong_split = reading/ratio
ion_current = emission*S_n*reading
mass_h2 = 2*(const.m_p + const.m_e)


def arrival(pressure):
    return pressure*TORR/np.sqrt(2*np.pi*mass_h2*KB*GAS_T)/1e4


# Direct Maxwell average of molecules crossing one side of a surface
vth = np.sqrt(KB*GAS_T/mass_h2)
mean_inward = vth*quad(lambda x: x*np.exp(-x*x/2)/np.sqrt(2*np.pi),
                       0, np.inf)[0]
direct_flux = P_h*density_per_torr*mean_inward/1e4
assert abs(direct_flux/arrival(P_h) - 1) < 1e-7

# Sizes of effects outside the simple model
low = path_data(130)
high = path_data(230)
ratio_low, ratio_high = low[0]/low[1], high[0]/high[1]
assert ratio_low > ratio > ratio_high
integrate = np.trapezoid if hasattr(np, "trapezoid") else np.trapz
vertical_ratio = 2*integrate(sigma(energies, H2_vertical), radii)/path_n
atom_path = 2*integrate(sigma(energies, [(0.5, 0.5, 1)]), radii)
atom_change = 0.01*(2*atom_path/path_h - 1)
real_transit = transit*1e-3/np.sqrt(const.e/const.m_e)
cage_length = 0.04
space_charge = emission*real_transit/cage_length/(2*np.pi*const.epsilon_0)
gauge_T, xray_limit, scanner_P = 340.0, 1e-10, 0.03
density_change = np.sqrt(GAS_T/gauge_T) - 1
attenuation = S_h*P_h + S_n*background
assert attenuation < 1e-3
assert S_h*scanner_P > 0.05

print(f"Bond lengths H2, N2: {R_H2:.2f}, {R_N2:.2f} angstrom")
print(f"H2 threshold B: {B_h*EV:.2f} eV; U: {U_h[0]*EV:.2f} eV")
print(f"H2 vertical B: {B_h_vertical*EV:.2f} eV")
for i, (B, U, N) in enumerate(valence, 1):
    part = float(sigma(100, [(B, U, N)]))
    print(f"N2 pair {i}: B {B*EV:.2f} eV, U {U*EV:.2f} eV, "
          f"sigma(100 eV) {part:.3f}e-16 cm2")
print(f"Collision test: T {T0:.1f} Ha, b {impact:.1f} bohr")
print(f"Energy transfer, motion: {transfer:.4f} Ha")
print(f"Energy transfer, formula: {transfer_formula:.4f} Ha")
for energy in (50, 100, 150):
    h, n = float(sigma(energy, H2)), float(sigma(energy, N2))
    print(f"At {energy} eV: H2 {h:.3f}, N2 {n:.3f} e-16 cm2; "
          f"ratio {h/n:.3f}")
print(f"H2 pair / outer N2 pair at 100 eV: {pair_h/pair_n:.3f}")
print(f"Same pair ratio after U replacement: {pair_h/pair_swap:.3f}")
print(f"Grid, collector radii: {RG:.1f}, {RC:.1f} mm")
print(f"Grid, filament, collector: {VG:.0f}, {VF:.0f}, 0 V")
print(f"Entry energy: {VG-VF:.0f} eV; path mean: {mean_T:.1f} eV")
print(f"Turning radius: {turn:.3f} mm; gas temperature: {GAS_T:.0f} K")
print(f"Path integral H2: {path_h:.3f}e-16 cm2 mm")
print(f"Path integral N2: {path_n:.3f}e-16 cm2 mm")
print(f"Sensitivity H2, N2: {S_h:.3f}, {S_n:.3f} per Torr")
print(f"Reading / true pressure r: {ratio:.3f}")
print(f"True pressure / reading 1/r: {1/ratio:.3f}")
print(f"Display, background: {reading:.2e}, {background:.2e} Torr")
print(f"Emission: {emission*1e3:.1f} mA; ions: {ion_current*1e9:.1f} nA")
print(f"Corrected H2 pressure: {P_h:.3e} Torr")
print(f"Corrected H2 pressure: {P_h*TORR:.3e} Pa")
print(f"Corrected total pressure: {P_total:.3e} Torr")
print(f"Whole display divided by r: {P_wrong_split:.3e} Torr")
print(f"H2 arrival, corrected: {arrival(P_h):.3e} per cm2 s")
print(f"H2 arrival, uncorrected: {arrival(reading-background):.3e} per cm2 s")
print(f"r for 30 degree entry: {ratio_oblique:.3f}")
print(f"r for 100, 200 eV entry: {ratio_low:.3f}, {ratio_high:.3f}")
print(f"r with vertical H2 binding: {vertical_ratio:.3f}")
print(f"r with opposite 10% sigma errors: {ratio*0.9/1.1:.3f} to "
      f"{ratio*1.1/0.9:.3f}")
print(f"Ionizations per electron in example: {attenuation:.2e}")
print(f"Space-charge voltage scale (not the potential shift), {cage_length*1e3:.0f} mm cage: "
      f"{space_charge:.2f} V")
print(f"Signal change, 1% H2 dissociated, number of nuclei fixed: {100*atom_change:.2f} %")
print(f"Density change, {gauge_T:.0f} K gauge: {100*density_change:.1f} %")
print(f"X-ray limit assumed: {xray_limit:.1e} Torr; "
      f"share of display: {xray_limit/reading:.1e}")
print(f"At {scanner_P:.2f} Torr H2, linear ions per electron: "
      f"{S_h*scanner_P:.3f}")
print("PASS")
```

Printed output:

```
Bond lengths H2, N2: 0.74, 1.10 angstrom
H2 threshold B: 15.51 eV; U: 15.29 eV
H2 vertical B: 16.41 eV
N2 pair 1: B 15.56 eV, U 55.38 eV, sigma(100 eV) 0.736e-16 cm2
N2 pair 2: B 17.16 eV, U 44.07 eV, sigma(100 eV) 0.671e-16 cm2
N2 pair 3: B 17.16 eV, U 44.07 eV, sigma(100 eV) 0.671e-16 cm2
N2 pair 4: B 18.84 eV, U 62.48 eV, sigma(100 eV) 0.516e-16 cm2
N2 pair 5: B 39.94 eV, U 69.41 eV, sigma(100 eV) 0.113e-16 cm2
Collision test: T 3.0 Ha, b 0.3 bohr
Energy transfer, motion: 1.6572 Ha
Energy transfer, formula: 1.6575 Ha
At 50 eV: H2 0.978, N2 2.255 e-16 cm2; ratio 0.434
At 100 eV: H2 0.966, N2 2.707 e-16 cm2; ratio 0.357
At 150 eV: H2 0.839, N2 2.562 e-16 cm2; ratio 0.328
H2 pair / outer N2 pair at 100 eV: 1.313
Same pair ratio after U replacement: 1.005
Grid, collector radii: 10.0, 0.1 mm
Grid, filament, collector: 180, 30, 0 V
Entry energy: 150 eV; path mean: 114.2 eV
Turning radius: 0.215 mm; gas temperature: 300 K
Path integral H2: 17.499e-16 cm2 mm
Path integral N2: 49.939e-16 cm2 mm
Sensitivity H2, N2: 5.633, 16.075 per Torr
Reading / true pressure r: 0.350
True pressure / reading 1/r: 2.854
Display, background: 1.00e-05, 2.00e-07 Torr
Emission: 1.0 mA; ions: 160.7 nA
Corrected H2 pressure: 2.797e-05 Torr
Corrected H2 pressure: 3.729e-03 Pa
Corrected total pressure: 2.817e-05 Torr
Whole display divided by r: 2.854e-05 Torr
H2 arrival, corrected: 3.995e+16 per cm2 s
H2 arrival, uncorrected: 1.400e+16 per cm2 s
r for 30 degree entry: 0.334
r for 100, 200 eV entry: 0.385, 0.331
r with vertical H2 binding: 0.319
r with opposite 10% sigma errors: 0.287 to 0.428
Ionizations per electron in example: 1.61e-04
Space-charge voltage scale (not the potential shift), 40 mm cage: 1.50 V
Signal change, 1% H2 dissociated, number of nuclei fixed: 0.25 %
Density change, 340 K gauge: -6.1 %
X-ray limit assumed: 1.0e-10 Torr; share of display: 1.0e-05
At 0.03 Torr H2, linear ions per electron: 0.169
PASS
```
